# Solution key: proton location and confinement in monomolecular alkane cracking on H-MFI

## Data and premises

The model H-MFI holds its protons in two kinds of void, channels ($i=1$) and intersections ($i=2$). Sample P has a fraction $x_P=$ 0.85 of its protons in channels, sample Q a fraction $x_Q=$ 0.15. The rest are in intersections.

A reading is $\kappa=r\,p^\circ/p$. Here $r$ is the cracking rate per proton, $p$ the alkane pressure and $p^\circ=1$ bar the standard pressure, so $\kappa$ has the unit s$^{-1}$. All readings were made for this exercise and rounded as data are. They refer to $p/p^\circ=$ 0.01.

| Alkane | $T$ / K | $\kappa_P$ / s$^{-1}$ | $\kappa_Q$ / s$^{-1}$ |
|---|---|---|---|
| propane | 770 | 0.00187 | 0.00114 |
| n-butane | 770 | 0.00745 | 0.00533 |
| n-pentane | 770 | 0.0231 | 0.0179 |
| n-hexane | 770 | 0.0571 | 0.0512 |
| n-hexane | 700 | 0.00972 | 0.00613 |
| n-hexane | 840 | 0.263 | 0.301 |

Each reading has an independent relative standard error $u=$ 0.02, rounding included. Temperatures and proton fractions are taken as free of error.

For n-hexane a calculation, likewise made up, gives the adsorption parameters at the protons:

| Void | $\Delta H_{\rm ads}$ / kJ mol$^{-1}$ | $\Delta S_{\rm ads}$ / J mol$^{-1}$ K$^{-1}$ |
|---|---|---|
| 1 | −86 | −122 |
| 2 | −70 | −100 |

Their independent standard errors are 2 kJ mol$^{-1}$ and 3 J mol$^{-1}$ K$^{-1}$.

Further premises are an ideal gas, adsorption in equilibrium at every proton, and irreversible cracking as the slow step. Cracking in each void is treated as one activated process with transmission coefficient 1. Enthalpies and entropies are constant over the temperatures used. Errors are carried to first order.

## (a) Derive the rate law and the meaning of the apparent parameters (4 marks)

Equilibrium between empty and occupied protons gives, per proton in void $i$,

$$r_i=\frac{k_{{\rm int},i}K_i\,p/p^\circ}{1+K_i\,p/p^\circ}\;\longrightarrow\;k_{{\rm int},i}K_i\,\frac{p}{p^\circ}\qquad (K_i\,p/p^\circ\to0).$$

Hence $\kappa_i=k_{{\rm int},i}K_i$ at low coverage. Transition-state theory and the adsorption equilibrium supply

$$k_{{\rm int},i}=\frac{k_BT}{h}\,e^{\Delta S_{{\rm int},i}/R-\Delta H_{{\rm int},i}/RT},\qquad K_i=e^{\Delta S_{{\rm ads},i}/R-\Delta H_{{\rm ads},i}/RT}.$$

Their product is

$$\kappa_i=\frac{k_BT}{h}\,e^{\Delta S_i/R-\Delta H_i/RT},\qquad \Delta H_i=\Delta H_{{\rm int},i}+\Delta H_{{\rm ads},i},\quad \Delta S_i=\Delta S_{{\rm int},i}+\Delta S_{{\rm ads},i}.$$

The adsorbed state is the initial state of the intrinsic step and the final state of adsorption, so it cancels in both sums. The apparent parameters $\Delta H_i$ and $\Delta S_i$ therefore refer the transition state to the gaseous alkane at $p^\circ$.

**Coverage check for n-hexane.** Because $\Delta H_{\rm ads}<0$, $K_i$ is largest at the lowest temperature. At 700 K, $K_i\,p/p^\circ$ is 0.011 in void 1 and 0.010 in void 2. The denominator lowers $\kappa_i$ by a fraction smaller than this, hence by less than $u$. For the other alkanes low coverage is a premise.

## (b) Resolve the two voids along the series at 770 K (5 marks)

Rates add over protons, so

$$\kappa_P=x_P\kappa_1+(1-x_P)\kappa_2,\qquad \kappa_Q=x_Q\kappa_1+(1-x_Q)\kappa_2.$$

Solving the pair gives

$$\kappa_1=\frac{(1-x_Q)\kappa_P-(1-x_P)\kappa_Q}{x_P-x_Q},\qquad \kappa_2=\frac{x_P\kappa_Q-x_Q\kappa_P}{x_P-x_Q}.$$

Let $L=\ln(\kappa_1/\kappa_2)$. It depends on the readings through $\kappa_P/\kappa_Q$ alone, and differentiation yields

$$\frac{\partial L}{\partial\ln\kappa_P}=-\frac{\partial L}{\partial\ln\kappa_Q}=\frac{\kappa_P\kappa_Q}{(x_P-x_Q)\,\kappa_1\kappa_2},\qquad \sigma_L=\frac{\sqrt2\,u\,\kappa_P\kappa_Q}{(x_P-x_Q)\,\kappa_1\kappa_2}.$$

An error common to both samples as a factor cancels in $L$.

| Alkane | $\kappa_1$ / s$^{-1}$ | $\kappa_2$ / s$^{-1}$ | $L$ | $\sigma_L$ |
|---|---|---|---|---|
| propane | 0.00203 | 9.84 × 10⁻⁴ | 0.723 | 0.043 |
| n-butane | 0.00790 | 0.00488 | 0.483 | 0.042 |
| n-pentane | 0.0242 | 0.0168 | 0.366 | 0.041 |
| n-hexane | 0.0584 | 0.0499 | 0.156 | 0.041 |

Channels are preferred for all four alkanes, and the preference falls with carbon number $n$. If $L_n$ is modelled as linear in $n$, the unweighted least-squares slope and its error are

$$b=\sum_{n=3}^{6}\frac{2n-9}{10}\,L_n,\qquad \sigma_b^2=\sum_{n=3}^{6}\left(\frac{2n-9}{10}\right)^2\sigma_{L_n}^2.$$

The result is $b=$ -0.182 ± 0.019. Since $\Delta G_1-\Delta G_2=-RTL$, each added carbon shifts the apparent free-energy difference by $-RTb=$ 1.16 ± 0.12 kJ mol$^{-1}$, against the channels.

## (c) Infer the apparent parameters of n-hexane in each void (5 marks)

Use the readings at $T_a=$ 700 K and $T_b=$ 840 K, and keep those at 770 K for a check. With $Y_i=\ln(h\kappa_i/k_BT)=\Delta S_i/R-\Delta H_i/RT$, two temperatures give

$$\Delta H_i=\frac{R\,(Y_{i,b}-Y_{i,a})}{1/T_a-1/T_b},\qquad \Delta S_i=\frac{R\,(T_bY_{i,b}-T_aY_{i,a})}{T_b-T_a}.$$

The relative errors of the resolved constants follow from part (b):

$$\sigma_{Y_1}=u\,\frac{\sqrt{(1-x_Q)^2\kappa_P^2+(1-x_P)^2\kappa_Q^2}}{(x_P-x_Q)\kappa_1},\qquad \sigma_{Y_2}=u\,\frac{\sqrt{x_P^2\kappa_Q^2+x_Q^2\kappa_P^2}}{(x_P-x_Q)\kappa_2}.$$

Readings at different temperatures are independent, so

$$\sigma_{\Delta H_i}=\frac{R\sqrt{\sigma_{Y_i,a}^2+\sigma_{Y_i,b}^2}}{1/T_a-1/T_b},\qquad \sigma_{\Delta S_i}=\frac{R\sqrt{T_a^2\sigma_{Y_i,a}^2+T_b^2\sigma_{Y_i,b}^2}}{T_b-T_a}.$$

| Void | $\Delta H_i$ / kJ mol$^{-1}$ | $\Delta S_i$ / J mol$^{-1}$ K$^{-1}$ |
|---|---|---|
| 1 | 105.0 ± 1.2 | -139.9 ± 1.6 |
| 2 | 135.2 ± 1.3 | -102.3 ± 1.7 |

The channel transition state is lower in enthalpy and lower in entropy.

## (d) Find the temperature at which the preference reverses (6 marks)

Define $\Delta\Delta H=\Delta H_1-\Delta H_2$ and $\Delta\Delta S=\Delta S_1-\Delta S_2$. Then

$$L=-\frac{\Delta\Delta H}{RT}+\frac{\Delta\Delta S}{R},\qquad L=0\ \text{ at }\ T_r=\frac{\Delta\Delta H}{\Delta\Delta S}.$$

A positive $T_r$ requires both differences to have the same sign, as they do here.

Errors of the two voids must not be combined as if independent: a reading $\kappa_P$ that is too high raises $\kappa_1$ and lowers $\kappa_2$. The errors of the differences are therefore built from $\sigma_L$, which contains this correlation. The formulas of part (c) apply with $\sigma_{Y_i}$ replaced by $\sigma_L$:

- $\Delta\Delta H=$ -30.2 ± 2.1 kJ mol$^{-1}$
- $\Delta\Delta S=$ -37.5 ± 2.7 J mol$^{-1}$ K$^{-1}$
- $T_r=$ 804 K

These two errors are correlated in turn, since both come from $L_a$ and $L_b$. Written in those independent quantities,

$$T_r=\frac{L_a-L_b}{L_a/T_b-L_b/T_a}.$$

Differentiation with respect to $L_a$ and $L_b$ gives

$$\sigma_{T_r}=\frac{RT_r^2}{|\Delta\Delta H|}\,\frac{\sqrt{L_b^2\sigma_{L_a}^2+L_a^2\sigma_{L_b}^2}}{|L_a-L_b|}.$$

The value is 5.9 K. Treating $\Delta\Delta H$ and $\Delta\Delta S$ as independent would give 80 K, more than ten times as much.

**Check on the raw readings.** Subtracting the mixing equations gives

$$\kappa_P-\kappa_Q=(x_P-x_Q)(\kappa_1-\kappa_2).$$

The samples are thus equally active at $T_r$, whatever their proton fractions. In the table sample P is the more active at 770 K and sample Q at 840 K, which brackets $T_r$.

**Check on the withheld readings.** $L$ is linear in $1/T$, so the value predicted at 770 K is

$$L_{\rm pred}=vL_a+(1-v)L_b,\qquad v=\frac{1/T-1/T_b}{1/T_a-1/T_b}.$$

This is 0.200 ± 0.029, against 0.156 ± 0.041 from the readings at that temperature. The difference is smaller than its combined standard error.

## (e) Separate adsorption from the intrinsic step (4 marks)

By part (a), $\Delta H_{{\rm int},i}=\Delta H_i-\Delta H_{{\rm ads},i}$, and likewise for the entropy. Kinetic and adsorption errors are independent and add in quadrature.

| Void | $\Delta H_{{\rm int},i}$ / kJ mol$^{-1}$ | $\Delta S_{{\rm int},i}$ / J mol$^{-1}$ K$^{-1}$ |
|---|---|---|
| 1 | 191.0 ± 2.3 | -17.9 ± 3.4 |
| 2 | 205.2 ± 2.4 | -2.3 ± 3.4 |

The intrinsic entropy in void 2 is within one standard error of zero, so the data do not fix its sign.

The enthalpic advantage of the channels divides as

$$\Delta\Delta H=\Delta\Delta H_{\rm ads}+\Delta\Delta H_{\rm int}.$$

The adsorption part is -16.0 ± 2.8 kJ mol$^{-1}$ and the intrinsic part -14.2 ± 3.5 kJ mol$^{-1}$. Both are negative by more than three standard errors. In this model the enthalpy of the adsorbed n-hexane relative to the gas, and that of the transition state relative to the adsorbed n-hexane, are therefore both lower in the channels than in the intersections.